# Spin-Orbit Coupling of One Heavy-Atom p Electron in an Axial Field: a numerical check

```python
"""
One p electron in an axial field with spin-orbit coupling zeta * l.s.
Result under test, with delta = E_sigma - E_pi and E_pi = 0:
  Omega = 3/2 : zeta/2
  Omega = 1/2 : eigenvalues of [[delta, zeta/sqrt2], [zeta/sqrt2, -zeta/2]]
              = delta/2 - zeta/4 -/+ R/2,
  R = sqrt(delta^2 + delta*zeta + 9 zeta^2/4).
Large |delta| quenches first-order coupling in sigma only; delta = 0 gives
the atomic j = 1/2 and j = 3/2 levels.  Energies are in eV.
The reference side is a six-state matrix whose angular momentum matrices are
found by differentiating the functions x, y, z.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

# Orbital angular momentum from its differential definition, basis x, y, z
xyz = sp.symbols("x y z", real=True)


def angular_matrix(k):
    a, b = xyz[(k + 1) % 3], xyz[(k + 2) % 3]
    mat = np.zeros((3, 3), complex)
    for col, f in enumerate(xyz):
        g = sp.expand(-sp.I * (a * sp.diff(f, b) - b * sp.diff(f, a)))
        for row, target in enumerate(xyz):
            mat[row, col] = complex(g.coeff(target))
    return mat


L = [angular_matrix(k) for k in range(3)]
S = [0.5 * np.array(m, complex) for m in
     ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
LS = sum(np.kron(L[k], S[k]) for k in range(3))
ONE2 = np.eye(2)
SIGMA = np.kron(np.diag([0.0, 0.0, 1.0]), ONE2)


def full_h(delta, zeta, nonaxial=0.0):
    field = np.diag([nonaxial / 2, -nonaxial / 2, delta])
    return np.kron(field, ONE2) + zeta * LS


def root(delta, zeta):
    return np.sqrt(delta**2 + delta * zeta + 9 * zeta**2 / 4)


def formula(delta, zeta):
    """Lower Omega=1/2, Omega=3/2, upper Omega=1/2."""
    mean, r = delta / 2 - zeta / 4, root(delta, zeta)
    return np.array([mean - r / 2, zeta / 2, mean + r / 2])


def ls_formula(delta, zeta, sign):
    return -0.25 + sign * (delta + 4.5 * zeta) / (4 * root(delta, zeta))


def sigma_weight(delta, zeta, sign):
    return 0.5 * (1 + sign * (delta + zeta / 2) / root(delta, zeta))


# Axial field: quadrature of a lopsided potential over real p functions
def potential(u):
    return np.exp(0.8 * u) / (1.5 - u)


nodes, weights = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(16) / 16
U, PHI = np.meshgrid(nodes, phi, indexing="ij")
W = weights[:, None] * np.full_like(PHI, 2 * np.pi / 16)
rho = np.sqrt(1 - U**2)
pfun = np.sqrt(3 / (4 * np.pi)) * np.array(
    [rho * np.cos(PHI), rho * np.sin(PHI), U])
vmat = np.einsum("aij,bij,ij->ab", pfun, pfun, W * potential(U))
a0 = 0.5 * quad(potential, -1, 1)[0]
a2 = 2.5 * quad(lambda u: potential(u) * (3 * u * u - 1) / 2, -1, 1)[0]
assert np.allclose(vmat, np.diag([a0 - a2 / 5] * 2 + [a0 + 2 * a2 / 5]),
                   atol=1e-10)

# Block structure in |m, spin> with Condon-Shortley phases
up, down = np.array([1, 0]), np.array([0, 1])
m_plus = np.array([-1, -1j, 0]) / np.sqrt(2)
m_zero = np.array([0, 0, 1])
m_minus = np.array([1, -1j, 0]) / np.sqrt(2)
states = np.array([np.kron(m_zero, up), np.kron(m_plus, down),
                   np.kron(m_zero, down), np.kron(m_minus, up),
                   np.kron(m_plus, up), np.kron(m_minus, down)]).T
dt, zt = 1.37, 0.83
rotated = states.conj().T @ full_h(dt, zt) @ states
block = np.array([[dt, zt / np.sqrt(2)], [zt / np.sqrt(2), -zt / 2]])
expected = np.zeros((6, 6))
expected[:2, :2] = expected[2:4, 2:4] = block
expected[4, 4] = expected[5, 5] = zt / 2
assert np.allclose(rotated, expected, atol=1e-12)

# Levels, sigma weights, <l.s> and mixing angle over both signs of delta
for d in (-7.0, -1.3, -0.4, 0.3, 1.1, 6.0):
    for z in (0.2, 1.0, 2.5):
        e, v = np.linalg.eigh(full_h(d, z))
        assert np.allclose(e, np.sort(np.repeat(formula(d, z), 2)), atol=1e-11)
        for sign, level in ((-1, formula(d, z)[0]), (1, formula(d, z)[2])):
            c = v[:, np.argmin(abs(e - level))]
            assert abs((c.conj() @ LS @ c).real - ls_formula(d, z, sign)) < 1e-9
            assert abs((c.conj() @ SIGMA @ c).real
                       - sigma_weight(d, z, sign)) < 1e-9
        theta = 0.5 * np.arctan2(np.sqrt(2) * z, d + z / 2)
        vec = np.array([np.cos(theta), np.sin(theta)])
        small = np.array([[d, z / np.sqrt(2)], [z / np.sqrt(2), -z / 2]])
        assert np.allclose(small @ vec, formula(d, z)[2] * vec, atol=1e-11)

# Atomic limit and the expansion about it (zeta = 1)
assert np.allclose(np.linalg.eigvalsh(full_h(0, 1)), [-1] * 2 + [0.5] * 4)
for d in (-0.02, 0.02):
    e = np.linalg.eigvalsh(full_h(d, 1))
    shift = 4 * d**2 / 27
    want = np.sort(np.repeat([-1 + d/3 - shift, 0.5, 0.5 + 2*d/3 + shift], 2))
    assert np.max(abs(e - want)) < 0.1 * abs(d)**3
# Weights at exactly zero splitting: j projectors built from l.s
P32 = (LS + np.eye(6)) / 1.5
P12 = np.eye(6) - P32
j32_half = P32 @ states[:, 0]
j32_half = j32_half / np.linalg.norm(j32_half)
j12_half = P12 @ states[:, 0]
j12_half = j12_half / np.linalg.norm(j12_half)
for vec, sign in ((j32_half, 1), (j12_half, -1)):
    assert abs((vec.conj() @ SIGMA @ vec).real - sigma_weight(0, 1, sign)) < 1e-12

# Strong axial field, both signs: sigma quenched, pi splitting survives
for d in (-40.0, 40.0):
    corr = 1 / (2 * d) - 1 / (4 * d**2)
    want = np.sort(np.repeat([d + corr, 0.5, -0.5 - corr], 2))
    e = np.linalg.eigvalsh(full_h(d, 1))
    assert np.max(abs(e - want)) < 0.2 / abs(d)**3

# Smallest gap inside the Omega = 1/2 block, by scan of the coupled block
scan = np.linspace(-2, 2, 4001)
gaps = [np.ptp(np.linalg.eigvalsh(
    states[:, :2].conj().T @ full_h(d, 1) @ states[:, :2])) for d in scan]
assert abs(min(gaps) - np.sqrt(2)) < 1e-6
assert abs(scan[np.argmin(gaps)] + 0.5) < 2e-3

# Non-axial field quenches the pi pair; sigma lies far away at 1e4
for split in (0.7, 100.0):
    e, v = np.linalg.eigh(full_h(1e4, 1, split))
    half = 0.5 * np.sqrt(split**2 + 1)
    assert np.allclose(e[:4], [-half, -half, half, half], atol=2e-4)
    ls0 = (v[:, 0].conj() @ LS @ v[:, 0]).real
    assert abs(ls0 + 1 / (4 * half)) < 3e-4

# Worked example: rough round values in the regime of a lead monohalide
zeta, delta, temperature = 1.0, 2.0, 900.0
levels = formula(delta, zeta)
gap1, gap2 = levels[1] - levels[0], levels[2] - levels[0]
hc = const.h * const.c / const.e * 1e9
kt = const.k * temperature / const.e
kjmol = const.e * const.N_A / 1000
boltz = np.exp(-(levels - levels[0]) / kt)
population = boltz[1] / boltz.sum()
loss = zeta + levels[0]
# The lowering is the integral of <l.s> over the coupling strength
gx, gw = np.polynomial.legendre.leggauss(24)
integral = 0.0
for t, w in zip(gx, gw):
    c = np.linalg.eigh(full_h(delta, zeta * (t + 1) / 2))[1][:, 0]
    integral += w * zeta / 2 * (c.conj() @ LS @ c).real
assert abs(integral - levels[0]) < 1e-9
assert 0 < loss < zeta

print(f"zeta = {zeta:.2f} eV, delta = {delta:.2f} eV (rough inputs)")
print(f"Off-diagonal element zeta/sqrt2 = {zeta/np.sqrt(2):.4f} eV")
print(f"R = {root(delta, zeta):.4f} eV")
for name, value in zip(("lower 1/2", "3/2", "upper 1/2"), levels):
    print(f"Level Omega = {name}: {value:.4f} eV from E_pi")
print(f"Gap ground to 3/2: {gap1:.4f} eV = {hc/gap1:.0f} nm")
print(f"Gap ground to upper 1/2: {gap2:.4f} eV = {hc/gap2:.0f} nm")
angle = 0.5 * np.degrees(np.arctan2(np.sqrt(2) * zeta, delta + zeta / 2))
print(f"Mixing angle theta = {angle:.2f} degrees")
for name, sign in (("lower", -1), ("upper", 1)):
    ls = ls_formula(delta, zeta, sign)
    print(f"{name}: sigma weight {sigma_weight(delta, zeta, sign):.4f}, "
          f"<l.s> {ls:.4f}, j=1/2 weight {(0.5-ls)/1.5:.4f}")
print(f"Atomic j splitting 3 zeta/2 = {1.5*zeta:.3f} eV")
print(f"Spin-orbit lowering: ion {zeta:.4f} eV, molecule {-levels[0]:.4f} eV")
print(f"Loss of binding = {loss:.4f} eV = {loss*kjmol:.1f} kJ/mol")
print(f"Population of 3/2 at {temperature:.0f} K = {population:.2e}")
print("delta/zeta | E_low/zeta | <l.s> low | <l.s> up | sigma weight up")
for ratio in (0.0, 0.5, 2.0, 10.0, 100.0):
    print(f"{ratio:6.1f} | {formula(ratio, 1)[0]:.4f} | "
          f"{ls_formula(ratio, 1, -1):.4f} | {ls_formula(ratio, 1, 1):.4f} | "
          f"{sigma_weight(ratio, 1, 1):.4f}")

# Covalency: metal p at 0, ligand p at -depth; antibonding shifts give delta.
# Both hoppings are taken positive.  Real pp-sigma and pp-pi couplings have
# opposite signs, which matters only once the ligand has spin-orbit coupling:
# for these inputs it then raises the first gap by only about 0.0004 eV.
depth, push_sigma, push_pi = 6.0, 2.4, 0.4
assert abs(push_sigma - push_pi - delta) < 1e-12
push = np.array([push_pi, push_pi, push_sigma])
hop = np.sqrt(push * (push + depth))


def covalent_h(metal_zeta, ligand_zeta):
    orb = np.block([[np.zeros((3, 3)), np.diag(hop)],
                    [np.diag(hop), -depth * np.eye(3)]])
    h = np.kron(orb, ONE2).astype(complex)
    h[:6, :6] += metal_zeta * LS
    h[6:, 6:] += ligand_zeta * LS
    return h - push_pi * np.eye(12)


free = np.linalg.eigvalsh(covalent_h(0, 0))[6:]
assert np.allclose(free, [0] * 4 + [delta] * 2, atol=1e-10)
cov = np.linalg.eigvalsh(covalent_h(zeta, 0))[6::2]
ligand_zeta = 0.05
cov_lig = np.linalg.eigvalsh(covalent_h(zeta, ligand_zeta))[6::2]
ligand_weight = push / (2 * push + depth)
amp = np.sqrt(1 - ligand_weight)
# Reduced 2x2 with metal amplitudes, checked against all 12 states
reduced = np.array([[delta, amp[0]*amp[2]*zeta/np.sqrt(2)],
                    [amp[0]*amp[2]*zeta/np.sqrt(2), -amp[0]**2*zeta/2]])
low, high = np.linalg.eigvalsh(reduced)
red = np.array([low, amp[0]**2 * zeta / 2, high])
vec0 = np.linalg.eigh(covalent_h(0, 0))[1]
in_basis = vec0.conj().T @ covalent_h(zeta, 0) @ vec0
coupling = np.linalg.norm(in_basis[:6, 6:], 2)
eta = (np.linalg.eigvalsh(in_basis[6:, 6:])[0]
       - np.linalg.eigvalsh(in_basis[:6, :6])[-1])
bound = 2 * coupling**2 / (eta + np.sqrt(eta**2 + 4 * coupling**2))
assert np.max(abs(cov - red)) <= bound + 1e-10

# 6s mixing into sigma, with the spin-free sigma level held at delta
s_energy, s_coupling = -8.0, 2.0
h_sp = np.zeros((8, 8), complex)
h_sp[:6, :6] = full_h(delta - s_coupling**2 / (delta - s_energy), zeta)
h_sp[6:, 6:] = s_energy * ONE2
h_sp[4:6, 6:] = h_sp[6:, 4:6] = s_coupling * ONE2
sp_levels = np.linalg.eigvalsh(h_sp)[2::2]

# Unequal radial functions, in part: field coupling between j levels scaled
# down by an assumed factor; changes in the diagonal field terms are left out
factor = 0.9
field = delta * SIGMA
h_rad = (zeta * LS + P12 @ field @ P12 + P32 @ field @ P32
         + factor * (P12 @ field @ P32 + P32 @ field @ P12))
rad = np.linalg.eigvalsh(h_rad)[::2]
nonaxial = 0.2
bent = np.linalg.eigvalsh(full_h(delta, zeta, nonaxial))[::2]
change = 0.2

print(f"Covalent model: ligand depth {depth:.1f} eV, antibonding shifts "
      f"sigma {push_sigma:.1f}, pi {push_pi:.1f} eV")
print(f"Hopping: sigma {hop[2]:.3f} eV, pi {hop[0]:.3f} eV")
print(f"Ligand weight: sigma {ligand_weight[2]:.3f}, pi {ligand_weight[0]:.3f}")
print("Reduced 2x2 and 3/2 levels: " + ", ".join(f"{q:.4f}" for q in red) + " eV")
print(f"Covalent loss of binding (spin-orbit part, filled bonding orbitals not counted) = {zeta+cov[0]:.4f} eV")
print(f"Other inputs: ligand zeta {ligand_zeta:.2f} eV; 6s at {s_energy:.1f} eV, "
      f"s-p coupling {s_coupling:.1f} eV")
print(f"j-coupling factor {factor:.2f}; pi_x-pi_y splitting {nonaxial:.2f} eV")
print("Case: ground level, gap to 3/2, gap to upper 1/2 (eV)")
cases = (("basic model", levels), ("covalency", cov),
         ("covalency + ligand spin-orbit (same-sign hoppings)", cov_lig), ("6s mixing", sp_levels),
         ("weaker field coupling between j levels", rad), ("non-axial field", bent),
         (f"delta - {change:.1f} eV", formula(delta - change, zeta)),
         (f"delta + {change:.1f} eV", formula(delta + change, zeta)))
for name, e in cases:
    print(f"{name}: {e[0]:.4f}, {e[1]-e[0]:.4f}, {e[2]-e[0]:.4f}")
print("verified")
```

Printed output:

```
zeta = 1.00 eV, delta = 2.00 eV (rough inputs)
Off-diagonal element zeta/sqrt2 = 0.7071 eV
R = 2.8723 eV
Level Omega = lower 1/2: -0.6861 eV from E_pi
Level Omega = 3/2: 0.5000 eV from E_pi
Level Omega = upper 1/2: 2.1861 eV from E_pi
Gap ground to 3/2: 1.1861 eV = 1045 nm
Gap ground to upper 1/2: 2.8723 eV = 432 nm
Mixing angle theta = 14.75 degrees
lower: sigma weight 0.0648, <l.s> -0.8158, j=1/2 weight 0.8772
upper: sigma weight 0.9352, <l.s> 0.3158, j=1/2 weight 0.1228
Atomic j splitting 3 zeta/2 = 1.500 eV
Spin-orbit lowering: ion 1.0000 eV, molecule 0.6861 eV
Loss of binding = 0.3139 eV = 30.3 kJ/mol
Population of 3/2 at 900 K = 2.28e-07
delta/zeta | E_low/zeta | <l.s> low | <l.s> up | sigma weight up
   0.0 | -1.0000 | -1.0000 | 0.5000 | 0.6667
   0.5 | -0.8660 | -0.9717 | 0.4717 | 0.7887
   2.0 | -0.6861 | -0.8158 | 0.3158 | 0.9352
  10.0 | -0.5474 | -0.5921 | 0.0921 | 0.9955
 100.0 | -0.5050 | -0.5099 | 0.0099 | 1.0000
Covalent model: ligand depth 6.0 eV, antibonding shifts sigma 2.4, pi 0.4 eV
Hopping: sigma 4.490 eV, pi 1.600 eV
Ligand weight: sigma 0.222, pi 0.059
Reduced 2x2 and 3/2 levels: -0.6108, 0.4706, 2.1402 eV
Covalent loss of binding (spin-orbit part, filled bonding orbitals not counted) = 0.4047 eV
Other inputs: ligand zeta 0.05 eV; 6s at -8.0 eV, s-p coupling 2.0 eV
j-coupling factor 0.90; pi_x-pi_y splitting 0.20 eV
Case: ground level, gap to 3/2, gap to upper 1/2 (eV)
basic model: -0.6861, 1.1861, 2.8723
covalency: -0.5953, 1.0678, 2.7376
covalency + ligand spin-orbit (same-sign hoppings): -0.5995, 1.0733, 2.7431
6s mixing: -0.6771, 1.1771, 2.8566
weaker field coupling between j levels: -0.6261, 1.1261, 2.7522
non-axial field: -0.6940, 1.2014, 2.8805
delta - 0.2 eV: -0.7000, 1.2000, 2.7000
delta + 0.2 eV: -0.6740, 1.1740, 3.0480
verified
```
